# Decay times of angular harmonics for dipoles diffusing in a plane: a numerical check

```python
"""
Planar rotational diffusion: df/dt = D d2f/dphi2 on a circle.
Result under test: the moment <exp(-i m phi)> decays at rate m^2 D,
so the dipole time tau_1 = 1/D is four times tau_2 = 1/(4 D).
Symbols: phi angle, D diffusion coefficient = kT/friction, m harmonic,
u potential energy divided by kT, x = dipole*field/kT.
Ring calculations use D = 1, hence time in units of 1/D.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.special import iv, zeta

SITES = 360
STEP = 2 * np.pi / SITES
phi = STEP * np.arange(SITES)
uniform = np.ones(SITES) / SITES


def ring_generator(u):
    """Nearest-neighbour hopping with detailed balance in potential u."""
    K = np.zeros((SITES, SITES))
    for i in range(SITES):
        for j in ((i + 1) % SITES, (i - 1) % SITES):
            K[j, i] = np.exp((u[i] - u[j]) / 2) / STEP**2
    K -= np.diag(K.sum(axis=0))
    return K


def moment(p, m):
    return np.sum(p * np.exp(-1j * m * phi))


# Free diffusion: spectrum of the hopping generator
K_free = ring_generator(np.zeros(SITES))
free_rates = np.sort(-np.linalg.eigvalsh(K_free))
harmonic_rates = [free_rates[2 * m - 1:2 * m + 1].mean()
                  for m in range(1, 5)]
for m, rate in enumerate(harmonic_rates, start=1):
    assert abs(rate / m**2 - 1) < 5e-4  # error of the grid: m^2 STEP^2/12
ring_ratio = harmonic_rates[1] / harmonic_rates[0]

# Decay from a lopsided, strongly oriented initial density
start = np.exp(2 * np.cos(phi) + 0.7 * np.sin(2 * phi + 0.4))
start /= start.sum()
later = expm(0.3 * K_free) @ start
for m in (1, 2, 3):
    kept = moment(later, m) / moment(start, m)
    assert abs(kept - np.exp(-0.3 * m**2)) < 2e-4

# Unwrapped Gaussian turn, folded back on the circle
images = sum(np.exp(-(phi + 2 * np.pi * k)**2 / (4 * 0.3))
             for k in range(-8, 9))
images /= images.sum()
for m in (1, 2, 3):
    assert abs(moment(images, m) - np.exp(-0.3 * m**2)) < 1e-10

# Response to a weak oscillating field
small = 1e-3
drive = (ring_generator(-small * np.cos(phi))
         - ring_generator(small * np.cos(phi))) @ uniform / (2 * small)


def response(omega):
    shift = np.linalg.solve(-1j * omega * np.eye(SITES) - K_free, drive)
    return np.sum(np.cos(phi) * shift)


for omega in (0.3, 1.0, 3.0):
    assert abs(response(omega) - 0.5 / (1 - 1j * omega)) < 1e-4
assert response(1.0).imag > response(0.9).imag
assert response(1.0).imag > response(1.1).imag


# Finite jumps: propagate the jump process, then read the two rates
def jump_rates(degrees):
    shift = int(round(degrees * SITES / 360))
    eye = np.eye(SITES)
    K = (np.roll(eye, shift, axis=0) + np.roll(eye, -shift, axis=0)) / 2
    p = expm(0.5 * (K - eye))[:, 0]
    return [-np.log(moment(p, m).real) / 0.5 for m in (1, 2)]


jump_ratio = {}
for degrees in (10, 60):
    r1, r2 = jump_rates(degrees)
    delta = np.radians(degrees)
    assert abs(r1 - (1 - np.cos(delta))) < 1e-9
    assert abs(r2 - (1 - np.cos(2 * delta))) < 1e-9
    jump_ratio[degrees] = r2 / r1
p = expm(0.5 * (np.ones((SITES, SITES)) / SITES - np.eye(SITES)))[:, 0]
random_ratio = np.log(moment(p, 2).real) / np.log(moment(p, 1).real)
assert abs(random_ratio - 1) < 1e-9

# Diffusion on a sphere, discretized in the cosine of the polar angle
cells = 400
width = 2 / cells
faces = -1 + width * np.arange(1, cells)
link = (1 - faces**2) / width**2
sphere = -np.diag(link, 1) - np.diag(link, -1)
sphere -= np.diag(sphere.sum(axis=1))
sphere_rates = np.linalg.eigvalsh(sphere)
sphere_ratio = sphere_rates[2] / sphere_rates[1]
assert abs(sphere_ratio - 3) < 1e-3

# Inertia: velocity hierarchy in Hermite functions, time in I/friction
levels = 40
spread = 0.05  # D times the inertial time, deliberately not tiny
for m in (1, 2):
    ladder = -1j * m * np.sqrt(spread * np.arange(1, levels))
    H = (np.diag(-np.arange(levels).astype(complex))
         + np.diag(ladder, 1) + np.diag(ladder, -1))
    for t in (0.5, 3.0, 10.0):
        exact = np.exp(-m**2 * spread * (t - 1 + np.exp(-t)))
        assert abs(expm(H * t)[0, 0] - exact) < 1e-9

# Worked example: rough, round values for mounted polar rotors
T = 300.0               # K
friction = 4.0          # eV ps
dipole = 0.06           # e nm
inertia = 2.0           # u nm^2
spacing = 3.0           # nm
field = 0.1             # MV/cm
barrier = 0.01          # eV
memory = 0.5            # ps, rough memory time of the liquid
breakdown = 1.0         # MV/cm, rough scale for the liquid
watch = 100.0           # ps after the field is switched off

kT = const.k * T / const.e
D = kT / friction
tau1, tau2 = 1 / D, 1 / (4 * D)
atomic_time = const.physical_constants["atomic unit of time"][0] * 1e12
x = dipole * field * 0.1 / kT  # 1 MV/cm = 0.1 V/nm

oriented = np.exp(x * np.cos(phi))
oriented /= oriented.sum()
cos1, cos2 = moment(oriented, 1).real, moment(oriented, 2).real
assert abs(cos1 / (x / 2) - 1) < x**2
assert abs(cos2 / (x**2 / 8) - 1) < x**2
relaxed = expm(D * watch * K_free) @ oriented
left1 = moment(relaxed, 1).real / cos1
left2 = moment(relaxed, 2).real / cos2
assert abs(left1 - np.exp(-watch / tau1)) < 2e-4
assert abs(left2 - np.exp(-watch / tau2)) < 2e-4
saturation = 1 - cos1 / (x / 2)


# Torsional barrier: integrated equilibrium correlation times
def correlation_time(u, observable):
    K = ring_generator(u)
    p_eq = np.exp(-u)
    p_eq /= p_eq.sum()
    g = (observable - np.sum(observable * p_eq)) * p_eq
    y = np.linalg.solve(K - np.outer(p_eq, np.ones(SITES)), -g)
    return np.sum(observable * y) / np.sum(observable * g)


v = barrier / kT
u2 = -v / 2 * np.cos(2 * phi)
u3 = -v / 2 * np.cos(3 * phi)
two_along = correlation_time(u2, np.cos(phi))
two_across = correlation_time(u2, np.sin(phi))
two_second = correlation_time(u2, np.cos(2 * phi))
three_first = correlation_time(u3, np.cos(phi))
three_second = correlation_time(u3, np.cos(2 * phi))


def fourier_time(m, fold=3, kmax=12):
    """Same threefold correlation time from coupled Fourier moments."""
    k = np.arange(-kmax, kmax + 1)
    j = m + fold * k
    L = np.diag(-j.astype(float)**2)
    for a in range(len(j)):
        if a > 0:
            L[a, a - 1] = v * fold * j[a] / 4
        if a < len(j) - 1:
            L[a, a + 1] = -v * fold * j[a] / 4
    g = iv(np.abs(k), v / 2) / iv(0, v / 2)
    return -np.linalg.solve(L, g)[kmax]


assert abs(three_first / fourier_time(1) - 1) < 5e-4
assert abs(three_second / fourier_time(2) - 1) < 5e-4

# Dipole coupling on a square lattice, uniform mode, mean field
R = 400
nx, ny = np.meshgrid(np.arange(-R, R + 1), np.arange(-R, R + 1))
r2 = (nx**2 + ny**2).astype(float)
inside = (r2 > 0) & (r2 <= R**2)
lattice_sum = np.sum((3 * nx[inside]**2 / r2[inside] - 1)
                     / r2[inside]**1.5) + np.pi / R
beta = (zeta(1.5, 0.25) - zeta(1.5, 0.75)) / 8
assert abs(lattice_sum - 2 * zeta(1.5, 1) * beta) < 1e-4
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
pair = coulomb * dipole**2 / spacing**3
g_couple = lattice_sum * pair / kT
K_mean = K_free + g_couple * np.outer(drive, np.cos(phi))
mean_rates = np.sort(-np.linalg.eigvals(K_mean).real)
coupled_rate = mean_rates[1]
coupled_second = mean_rates[3:5].mean()
assert abs(coupled_rate - (1 - g_couple / 2)) < 1e-4
assert abs(coupled_second - 4) < 1e-3

# Inertial and quantum scales
inertia_SI = inertia * const.atomic_mass * 1e-18
friction_SI = friction * const.e * 1e-12
tau_inertia = inertia_SI / friction_SI * 1e12
rot_quantum = const.hbar**2 / (2 * inertia_SI) / const.e
quantum_time = const.hbar / (const.k * T) * 1e12

print("GENERAL RESULTS")
for m, rate in enumerate(harmonic_rates, start=1):
    print(f"ring decay rate, m={m}: {rate:.4f} D")
print(f"ring ratio tau_1/tau_2: {ring_ratio:.4f}")
print(f"sphere ratio, first/second time: {sphere_ratio:.4f}")
print(f"ratio, 10 degree jumps: {jump_ratio[10]:.4f}")
print(f"ratio, 60 degree jumps: {jump_ratio[60]:.4f}")
print(f"ratio, fully random jumps: {random_ratio:.4f}")
print("EXAMPLE INPUTS (rough, round)")
print(f"temperature: {T:.0f} K")
print(f"friction: {friction:.1f} eV ps")
print(f"dipole: {dipole:.2f} e nm")
print(f"moment of inertia: {inertia:.1f} u nm^2")
print(f"rotor spacing: {spacing:.1f} nm")
print(f"field: {field:.1f} MV/cm")
print(f"torsional barrier: {barrier:.2f} eV")
print(f"liquid memory time: {memory:.1f} ps")
print(f"breakdown scale: {breakdown:.1f} MV/cm")
print("EXAMPLE RESULTS")
print(f"kT: {kT:.5f} eV")
print(f"D: {D:.6f} rad^2/ps")
print(f"tau_1: {tau1:.2f} ps = {tau1/atomic_time:.4e} a.u.")
print(f"tau_2: {tau2:.2f} ps = {tau2/atomic_time:.4e} a.u.")
print(f"loss-peak frequency: {1e3*D/(2*np.pi):.3f} GHz")
print(f"dipole*field/kT: {x:.5f}")
print(f"initial <cos phi>: {cos1:.5f}")
print(f"initial <cos 2phi>: {cos2:.3e}")
print(f"time after switch-off: {watch:.0f} ps")
print(f"dipole fraction left: {left1:.4f}")
print(f"alignment fraction left: {left2:.4f}")
print("NEGLECTED EFFECTS")
print(f"barrier/kT: {v:.4f}")
print(f"twofold, cos phi time: {two_along:.4f} /D")
print(f"twofold, sin phi time: {two_across:.4f} /D")
print(f"twofold, cos 2phi time: {two_second:.4f} /D")
print(f"threefold, cos phi time: {three_first:.4f} /D")
print(f"threefold, cos 2phi time: {three_second:.4f} /D")
print(f"threefold time ratio: {three_first/three_second:.4f}")
print(f"square-lattice dipole sum: {lattice_sum:.4f}")
print(f"dipole pair energy scale: {pair:.3e} eV")
print(f"lattice coupling/kT, g: {g_couple:.5f}")
print(f"coupled dipole rate: {coupled_rate:.4f} D")
print(f"coupled time ratio: {coupled_second/coupled_rate:.4f}")
print(f"inertial time: {tau_inertia:.5f} ps")
print(f"inertial time/tau_1: {tau_inertia/tau1:.2e}")
print(f"memory time/tau_2: {memory/tau2:.4f}")
print(f"static saturation loss: {saturation:.2e}")
print(f"rotational quantum/kT: {rot_quantum/kT:.2e}")
print(f"(hbar/kT)/tau_1: {quantum_time/tau1:.2e}")
print(f"field/breakdown scale: {field/breakdown:.2f}")
print("PASS")
```

It prints:

```
GENERAL RESULTS
ring decay rate, m=1: 1.0000 D
ring decay rate, m=2: 3.9996 D
ring decay rate, m=3: 8.9979 D
ring decay rate, m=4: 15.9935 D
ring ratio tau_1/tau_2: 3.9997
sphere ratio, first/second time: 3.0000
ratio, 10 degree jumps: 3.9696
ratio, 60 degree jumps: 3.0000
ratio, fully random jumps: 1.0000
EXAMPLE INPUTS (rough, round)
temperature: 300 K
friction: 4.0 eV ps
dipole: 0.06 e nm
moment of inertia: 2.0 u nm^2
rotor spacing: 3.0 nm
field: 0.1 MV/cm
torsional barrier: 0.01 eV
liquid memory time: 0.5 ps
breakdown scale: 1.0 MV/cm
EXAMPLE RESULTS
kT: 0.02585 eV
D: 0.006463 rad^2/ps
tau_1: 154.73 ps = 6.3966e+06 a.u.
tau_2: 38.68 ps = 1.5992e+06 a.u.
loss-peak frequency: 1.029 GHz
dipole*field/kT: 0.02321
initial <cos phi>: 0.01160
initial <cos 2phi>: 6.733e-05
time after switch-off: 100 ps
dipole fraction left: 0.5240
alignment fraction left: 0.0754
NEGLECTED EFFECTS
barrier/kT: 0.3868
twofold, cos phi time: 1.2186 /D
twofold, sin phi time: 0.8275 /D
twofold, cos 2phi time: 0.2483 /D
threefold, cos phi time: 1.0265 /D
threefold, cos 2phi time: 0.2721 /D
threefold time ratio: 3.7731
square-lattice dipole sum: 4.5168
dipole pair energy scale: 1.920e-04 eV
lattice coupling/kT, g: 0.03355
coupled dipole rate: 0.9832 D
coupled time ratio: 4.0679
inertial time: 0.00518 ps
inertial time/tau_1: 3.35e-05
memory time/tau_2: 0.0129
static saturation loss: 6.73e-05
rotational quantum/kT: 4.04e-04
(hbar/kT)/tau_1: 1.65e-04
field/breakdown scale: 0.10
PASS
```
